# Forces, free energy and internal energy in a smeared two-level PAW model: a numerical check

```python
"""Forces in a smeared two-level PAW model (Hartree atomic units).

Result under test, for a converged state with one electron pair:
  force = -4 sum_n f_n (D - q eps_n) b_n d_n = -dF/dR
  force - (-dE/dR) = tau dS_ent/dR = -f1 f2 gap gap' / tau
Symbols: R site position; p(R) projector overlaps with two fixed box states;
overlap matrix 1 + q p p^T; Hamiltonian K + D p p^T; D = D0 + U rho;
rho = 2 sum_n f_n b_n^2; b_n = p.c_n; d_n = (dp/dR).c_n; f_n occupation per
spin; tau smearing energy; E internal energy; F = E - tau S_ent free energy;
gap = eps_2 - eps_1; a prime is a total derivative with respect to R.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import expit, xlogy

L, WIDTH, R0 = 10.0, 0.5, 2.8
Q, D0, U, TAU = 0.5, 0.1, 0.2, 0.03
STEP = 1e-3
k = np.array([1.0, 2.0]) * np.pi / L
K = np.diag(k**2 / 2)
AMP = 2 * np.pi**0.25 * np.sqrt(WIDTH / L) * np.exp(-k**2 * WIDTH**2 / 2)


def projector(R):
    return AMP * np.sin(k * R), AMP * k * np.cos(k * R)


def levels(R, D):
    p, dp = projector(R)
    eps, c = eigh(K + D * np.outer(p, p), np.eye(2) + Q * np.outer(p, p))
    c = c * np.where(p @ c < 0, -1.0, 1.0)
    return eps, c, p @ c, dp @ c


def occupations(eps, tau):
    upper = expit(-(eps[1] - eps[0]) / (2 * tau))
    return np.array([1 - upper, upper])


def entropy(f):
    return -2 * np.sum(xlogy(f, f) + xlogy(1 - f, 1 - f))


def energy(R, c, f):
    p, _ = projector(R)
    rho = 2 * np.sum(f * (p @ c)**2)
    kinetic = 2 * np.sum(f * np.einsum('in,ij,jn->n', c, K, c))
    return kinetic + D0 * rho + U * rho**2 / 2


def solve(R, tau, frozen=None):
    """Converged state; occupations are thermal unless frozen is given."""
    def residual(D):
        eps, _, b, _ = levels(R, D)
        f = occupations(eps, tau) if frozen is None else frozen
        return D - D0 - 2 * U * np.sum(f * b**2)
    D = brentq(residual, D0, D0 + 10 * U, xtol=1e-15, rtol=1e-15)
    eps, c, b, d = levels(R, D)
    f = occupations(eps, tau) if frozen is None else frozen
    E = energy(R, c, f)
    S = entropy(f)
    return dict(D=D, eps=eps, c=c, b=b, d=d, f=f, E=E, S=S,
                F=E - tau * S, rho=2 * np.sum(f * b**2),
                gap=eps[1] - eps[0])


def force_parts(s):
    return -4 * s['f'] * (s['D'] - Q * s['eps']) * s['b'] * s['d']


def response(s, tau):
    """Analytic rho', gap' and the mismatch, with their ingredients."""
    e, b, d, f, D, gap = (s[x] for x in ('eps', 'b', 'd', 'f', 'D', 'gap'))
    w = 2 * (D - Q * e) * b * d
    db2 = b[1]**2 - b[0]**2
    ff = f[0] * f[1]
    chi = -4 * (f[0] - f[1]) * (b[0] * b[1])**2 / gap - ff / tau * db2**2
    beta = np.zeros(2)
    for n in range(2):
        m = 1 - n
        mix = (D - Q * e[n]) * (d[m] * b[n] + b[m] * d[n]) / (e[n] - e[m])
        beta[n] = d[n] + b[m] * mix - Q * b[n]**2 * d[n]
    A = 4 * np.sum(f * b * beta) - ff / tau * (w[1] - w[0]) * db2
    drho = A / (1 - U * chi)
    dgap = w[1] - w[0] + U * drho * db2
    return dict(w=w, chi=chi, beta=beta, A=A, drho=drho, dgap=dgap,
                mismatch=-ff * gap * dgap / tau)


def derivative(key, R, tau, frozen=None):
    """Five-point central difference of a converged quantity."""
    v = [solve(R + j * STEP, tau, frozen)[key] for j in (-2, -1, 1, 2)]
    return (v[0] - 8 * v[1] + 8 * v[2] - v[3]) / (12 * STEP)


# Projector overlaps from their defining integrals inside the box
p0, dp0 = projector(R0)
for i in range(2):
    def integrand(x, i=i):
        gauss = np.exp(-(x - R0)**2 / (2 * WIDTH**2))
        gauss /= (np.pi * WIDTH**2)**0.25
        return gauss * np.sqrt(2 / L) * np.sin(k[i] * x)
    value = quad(integrand, 0, L, points=[R0], epsabs=1e-12)[0]
    # The formula includes tiny Gaussian tails outside the walls.
    assert abs(value - p0[i]) < 1e-7

state = solve(R0, TAU)
resp = response(state, TAU)
parts = force_parts(state)
force = parts.sum()

# Direct minimization of F over orbital rotation and occupation
sval, svec = np.linalg.eigh(np.eye(2) + Q * np.outer(p0, p0))
assert sval.min() > 0
inv_root = svec @ np.diag(sval**-0.5) @ svec.T


def trial_free_energy(x):
    ct, st = np.cos(x[0]), np.sin(x[0])
    c = inv_root @ np.array([[ct, -st], [st, ct]])
    f = np.array([expit(x[1]), expit(-x[1])])
    return energy(R0, c, f) - TAU * entropy(f)


best = minimize(trial_free_energy, [0.1, 1.0], method='Nelder-Mead',
                options=dict(xatol=1e-8, fatol=1e-14, maxiter=2000))
assert abs(best.fun - state['F']) < 1e-10

# Derivatives of the converged energies against the analytic results
minus_dF = -derivative('F', R0, TAU)
minus_dE = -derivative('E', R0, TAU)
tau_dS = TAU * derivative('S', R0, TAU)
frozen_dE = -derivative('E', R0, TAU, state['f'])
fd_drho = derivative('rho', R0, TAU)
fd_dgap = derivative('gap', R0, TAU)
assert abs(force - minus_dF) < 1e-9
assert abs(force - minus_dE - resp['mismatch']) < 1e-9
assert abs(tau_dS - resp['mismatch']) < 1e-9
assert abs(force - frozen_dE) < 1e-9
assert abs(fd_drho - resp['drho']) < 1e-9
assert abs(fd_dgap - resp['dgap']) < 1e-9
assert abs(resp['mismatch']) > 1e-4

# The fixed-R response to the site strength, without self-consistency


def rho_at(D):
    eps, _, b, _ = levels(R0, D)
    return 2 * np.sum(occupations(eps, TAU) * b**2)


Dc = state['D']
fd_chi = (rho_at(Dc - 2 * STEP) - 8 * rho_at(Dc - STEP)
          + 8 * rho_at(Dc + STEP) - rho_at(Dc + 2 * STEP)) / (12 * STEP)
assert abs(fd_chi - resp['chi']) < 1e-7

# Omission of the overlap derivative must be detected
no_overlap = -4 * np.sum(state['f'] * state['D'] * state['b'] * state['d'])
assert abs(no_overlap - minus_dF) > 1e-4

# Work along a finite path
R1 = R0 + 1.0
nodes, weights = np.polynomial.legendre.leggauss(20)
work = 0.5 * sum(wt * force_parts(solve(R0 + (x + 1) / 2, TAU)).sum()
                 for x, wt in zip(nodes, weights))
end = solve(R1, TAU)
drop_F, drop_E = state['F'] - end['F'], state['E'] - end['E']
assert abs(work - drop_F) < 1e-9
assert abs(work - drop_E) > 1e-5

# Smearing scan, each row tested
scan = []
for t in (0.01, 0.02, 0.03, 0.05, 0.10):
    s = solve(R0, t)
    g = force_parts(s).sum()
    mis = response(s, t)['mismatch']
    dE = derivative('E', R0, t)
    assert abs(g + derivative('F', R0, t)) < 1e-9
    assert abs(g + dE - mis) < 1e-9
    scan.append((t, g, -dE, mis))

hartree_eV = const.value('Hartree energy in eV')
bohr_A = const.value('Bohr radius') / const.angstrom
to_eVA = hartree_eV / bohr_A


def pair(v):
    return f"{v[0]:.8f}, {v[1]:.8f}"


print("Atomic units: energy hartree, length bohr, force hartree/bohr")
print(f"L, s, R = {L}, {WIDTH}, {R0} bohr")
print(f"q = {Q} (dimensionless); D0, U, tau = {D0}, {U}, {TAU} hartree")
print(f"kinetic levels K11, K22 = {pair(np.diag(K))} hartree")
print(f"p1, p2 = {pair(p0)} (dimensionless)")
print(f"dp1/dR, dp2/dR = {pair(dp0)} 1/bohr")
print(f"overlap-matrix eigenvalues = {pair(sval)}")
print(f"converged D = {state['D']:.8f} hartree")
print(f"rho = {state['rho']:.8f} (dimensionless)")
print(f"eps1, eps2 = {pair(state['eps'])} hartree")
print(f"gap = {state['gap']:.8f} hartree")
print(f"f1, f2 = {pair(state['f'])} per spin")
print(f"c1 components = {pair(state['c'][:, 0])}")
print(f"c2 components = {pair(state['c'][:, 1])}")
print(f"b1, b2 = {pair(state['b'])} (dimensionless)")
print(f"d1, d2 = {pair(state['d'])} 1/bohr")
print(f"E = {state['E']:.8f} hartree")
print(f"entropy S_ent = {state['S']:.8f} (dimensionless)")
print(f"F = {state['F']:.8f} hartree")
print(f"F by direct minimization = {best.fun:.8f} hartree")
print(f"force from levels 1, 2 = {pair(parts)} hartree/bohr")
print(f"analytic force = {force:.8f} hartree/bohr")
print(f"finite-difference step = {STEP} bohr")
print(f"-dF/dR numerical = {minus_dF:.8f} hartree/bohr")
print(f"-dE/dR numerical = {minus_dE:.8f} hartree/bohr")
print(f"-dE/dR, frozen f = {frozen_dE:.8f} hartree/bohr")
print(f"w1, w2 = {pair(resp['w'])} hartree/bohr")
print(f"beta1, beta2 = {pair(resp['beta'])} 1/bohr")
print(f"A = {resp['A']:.8f} 1/bohr")
print(f"chi = {resp['chi']:.8f} 1/hartree")
print(f"rho' analytic = {resp['drho']:.8f} 1/bohr")
print(f"rho' numerical = {fd_drho:.8f} 1/bohr")
print(f"gap' analytic = {resp['dgap']:.8f} hartree/bohr")
print(f"gap' numerical = {fd_dgap:.8f} hartree/bohr")
print(f"mismatch analytic = {resp['mismatch']:.8f} hartree/bohr")
print(f"mismatch numerical = {force - minus_dE:.8f} hartree/bohr")
print(f"tau dS_ent/dR numerical = {tau_dS:.8f} hartree/bohr")
print(f"|mismatch/force| = {100 * abs(resp['mismatch'] / force):.2f} %")
print(f"analytic force = {force * to_eVA:.5f} eV/angstrom")
print(f"mismatch = {resp['mismatch'] * to_eVA:.5f} eV/angstrom")
print(f"force without overlap term = {no_overlap:.8f} hartree/bohr")
print(f"path from R = {R0} to {R1} bohr")
print(f"work of analytic force = {work:.8f} hartree")
print(f"drop of F = {drop_F:.8f} hartree")
print(f"drop of E = {drop_E:.8f} hartree")
print("scan: tau (hartree); force, -dE/dR, mismatch (hartree/bohr)")
for t, g, de, mis in scan:
    print(f"  {t:.2f}  {g:.8f}  {de:.8f}  {mis:.8f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Atomic units: energy hartree, length bohr, force hartree/bohr
L, s, R = 10.0, 0.5, 2.8 bohr
q = 0.5 (dimensionless); D0, U, tau = 0.1, 0.2, 0.03 hartree
kinetic levels K11, K22 = 0.04934802, 0.19739209 hartree
p1, p2 = 0.45313194, 0.55668485 (dimensionless)
dp1/dR, dp2/dR = 0.11776679, -0.06672323 1/bohr
overlap-matrix eigenvalues = 1.00000000, 1.25761329
converged D = 0.15167559 hartree
rho = 0.25837795 (dimensionless)
eps1, eps2 = 0.06818059, 0.21234996 hartree
gap = 0.14416937 hartree
f1, f2 = 0.91704230, 0.08295770 per spin
c1 components = 0.95584375, -0.17115125
c2 components = 0.06876410, 0.92059680
b1, b2 = 0.33784603, 0.54364150 (dimensionless)
d1, d2 = 0.12398642, -0.05332706 1/bohr
E = 0.15360519 hartree
entropy S_ent = 1.14373731 (dimensionless)
F = 0.11929307 hartree
F by direct minimization = 0.11929307 hartree
force from levels 1, 2 = -0.01806739, 0.00043772 hartree/bohr
analytic force = -0.01762967 hartree/bohr
finite-difference step = 0.001 bohr
-dF/dR numerical = -0.01762967 hartree/bohr
-dE/dR numerical = -0.02088093 hartree/bohr
-dE/dR, frozen f = -0.01762967 hartree/bohr
w1, w2 = 0.00985090, -0.00263820 hartree/bohr
beta1, beta2 = 0.09501211, -0.04018073 1/bohr
A = 0.11624302 1/bohr
chi = -0.86410690 1/hartree
rho' analytic = 0.09911400 1/bohr
rho' numerical = 0.09911400 1/bohr
gap' analytic = -0.00889312 hartree/bohr
gap' numerical = -0.00889312 hartree/bohr
mismatch analytic = 0.00325126 hartree/bohr
mismatch numerical = 0.00325126 hartree/bohr
tau dS_ent/dR numerical = 0.00325126 hartree/bohr
|mismatch/force| = 18.44 %
analytic force = -0.90655 eV/angstrom
mismatch = 0.16719 eV/angstrom
force without overlap term = -0.02184635 hartree/bohr
path from R = 2.8 to 3.8 bohr
work of analytic force = -0.01936539 hartree
drop of F = -0.01936539 hartree
drop of E = -0.02628659 hartree
scan: tau (hartree); force, -dE/dR, mismatch (hartree/bohr)
  0.01  -0.01903326  -0.01912256  0.00008931
  0.02  -0.01860417  -0.02016406  0.00155989
  0.03  -0.01762967  -0.02088093  0.00325126
  0.05  -0.01557218  -0.02009997  0.00452779
  0.10  -0.01255301  -0.01640458  0.00385157
ALL CHECKS PASSED
```
